# Rayleigh–Ritz energy errors for Coulomb s states in a Sturmian basis

## Problem

Hartree atomic units, a fixed point nucleus of charge $Z$ and $l=0$ are used throughout. The radial function $u=rR$ obeys $Hu=Eu$ with $H=-\tfrac12 d^2/dr^2-Z/r$, whose bound levels $E_j=-Z^2/(2j^2)$, lying below a continuum that starts at zero, are taken as known. For fixed $k>0$ the Coulomb Sturmians are

$$S_m(r)=\frac{\sqrt k}{m}\,u_m(2kr),\qquad u_m(x)=x\,e^{-x/2}L^1_{m-1}(x),\qquad \sum_{j\ge0}L^1_j(x)s^j=\frac{e^{-xs/(1-s)}}{(1-s)^2}.$$

Let $E_n^{(N)}$ be the $n$-th Rayleigh–Ritz value in the span of $S_1,\dots,S_N$, and $\Delta E_N=E_n^{(N)}-E_n$.

(a) Find the matrix of $H-E$ and solve its recurrence by a generating function.

(b) For $nk\ne Z$, show that $\Delta E_{N+1}/\Delta E_N\to q=\left(\frac{nk-Z}{nk+Z}\right)^2$. Decide whether the ratio equals $q$ at finite $N$ by finding the asymptotic form of $\Delta E_N$ with its first correction.

(c) Apply this to hydrogen 2s with $k=1$.

## Hints

1. Integrate products of two generating functions; the matrices are tridiagonal.
2. Write $E=-Z^2/(2\nu^2)$. The recurrence coefficients are linear in $m$ after multiplication by $m$, so the generating function obeys a first-order differential equation.
3. One factor of the generating function becomes a polynomial at $\nu=n$. Separate the terms that vanish there.
4. Use the variational bound on every level to decide which root has been found.

## Solution

### (a) Matrix and recurrence

Let $U=\sum_m u_ms^{m-1}=(1-s)^{-2}xe^{-\lambda x}$ with $\lambda=\frac{1+s}{2(1-s)}$. Then $\tfrac14-\lambda^2=-s/(1-s)^2$ and $d\lambda/ds=(1-s)^{-2}$, so

$$-U_{xx}+\tfrac14U=\frac{e^{-\lambda x}}{(1-s)^2}\left[2\lambda-\frac{sx}{(1-s)^2}\right]=\frac1x\,\partial_s(sU).$$

The last equality follows from $\partial_s[s(1-s)^{-2}]=(1+s)/(1-s)^3=2\lambda(1-s)^{-2}$. Comparing powers of $s$ gives $-u_m''+u_m/4=mu_m/x$. With $x=2kr$, multiplication by $2k^2$ gives

$$\left(-\tfrac12\tfrac{d^2}{dr^2}+\tfrac{k^2}{2}-\tfrac{mk}{r}\right)S_m=0,\qquad HS_m=\left(-\tfrac{k^2}{2}+\tfrac{mk-Z}{r}\right)S_m .$$

For two generating functions, $\lambda+\lambda'=(1-ss')/[(1-s)(1-s')]$, and $\int_0^\infty x^pe^{-cx}dx=p!/c^{p+1}$ gives

$$\int\frac{UU'}{x}dx=\frac1{(1-ss')^2},\qquad \int UU'dx=\frac{2(1-s)(1-s')}{(1-ss')^3}.$$

The first equals $\sum_m m(ss')^{m-1}$, so $\int u_mu_{m'}/x\,dx=m\delta_{mm'}$. The second equals $(1-s-s'+ss')\sum_m m(m+1)(ss')^{m-1}$, so $\int u_m^2dx=m(m+1)+(m-1)m=2m^2$, $\int u_mu_{m+1}dx=-m(m+1)$, and the others vanish. Since $dr/r=dx/x$ and $dr=dx/2k$,

$$\langle S_m|r^{-1}|S_{m'}\rangle=\frac km\delta_{mm'},\qquad O_{mm}=1,\quad O_{m,m\pm1}=-\tfrac12 .$$

The $L^1_{m-1}$ have different degrees, so the $S_m$ are independent and the overlap matrix $O$ is positive definite. The matrix of $H-E$ is $(k^2-kZ/m)\delta_{mm'}-(E+k^2/2)O_{mm'}$. With $E=-\kappa^2/2$ and $\nu=Z/\kappa$, its diagonal is $b-kZ/m$ and its off-diagonal is $a$, where

$$a=\frac{k^2-\kappa^2}{4},\qquad b=\frac{k^2+\kappa^2}{2}.$$

For $a\neq0$ define $p_0=0$, $p_1=1$ and $a(p_{m+1}+p_{m-1})+(b-kZ/m)p_m=0$. The determinants obey $D_N=(b-kZ/N)D_{N-1}-a^2D_{N-2}$ with $D_0=1$, $D_{-1}=0$. The quantity $(-a)^Np_{N+1}$ has the same start and, by the recurrence multiplied by $(-a)^{N-1}$, the same rule. Hence $D_N=(-a)^Np_{N+1}$: negative Ritz values with $\kappa\ne k$ are the zeros of $p_{N+1}$.

Multiply the recurrence by $mz^m$ and sum, with $P=\sum p_mz^m$. The sums are $\sum mp_{m+1}z^m=z(P/z)'=P'-P/z$, $\sum mp_{m-1}z^m=z(zP)'=zP+z^2P'$ and $\sum mp_mz^m=zP'$. Therefore

$$(a+bz+az^2)P'=\left(\frac az-az+kZ\right)P .$$

Put $t=\frac{\kappa-k}{\kappa+k}=\frac{Z-\nu k}{Z+\nu k}$, so $|t|<1$. Then $t+1/t=2(\kappa^2+k^2)/(\kappa^2-k^2)=-b/a$, which gives $a+bz+az^2=a(1-tz)(1-z/t)$, and $t-1/t=4k\kappa/(k^2-\kappa^2)=k\kappa/a$. In

$$\frac{P'}P=\frac{1-z^2+kZz/a}{z(1-tz)(1-z/t)}$$

the coefficient of $1/z$ is 1. That of $1/(1-tz)$ is the remaining function at $z=1/t$, namely $t+tkZ/[a(t-1/t)]=t(1+\nu)$. Exchanging $t\leftrightarrow1/t$ reverses the sign of $t-1/t$, so the coefficient of $1/(1-z/t)$ is $(1-\nu)/t$. Integrating, with $p_1=1$,

$$P(z)=z\,(1-tz)^{-1-\nu}(1-z/t)^{\nu-1}.$$

At $\nu=n$ the last factor is a polynomial and the growing powers $t^{-m}$ disappear. The $p_m$ are then the Sturmian coefficients $c_m=(m/k)\langle S_m|r^{-1}|\psi\rangle$ of the exact state $\psi$, divided by $c_1$. Indeed $rS_m$ lies in the span of $S_1,\dots,S_{m+1}$ with coefficients $(m'/k)O_{m'm}$, so $\langle S_m|\psi\rangle=\sum_{m'}O_{mm'}c_{m'}$, and $\langle S_m|H-E_n|\psi\rangle=0$ is the recurrence. Also $c_1\neq0$ when $a\neq0$. Otherwise the recurrence would make every $c_m$ vanish. Since the functions $S_m/r$ span all $r^je^{-kr}$ with $j\ge0$, every derivative of $F(s)=\int_0^\infty e^{-sr}\psi\,dr$ would then vanish at $s=k$. This is impossible, because $\psi$ is a polynomial times $e^{-Zr/n}$, so $F$ is a nonzero rational function.

### (b) The error

**Root condition.** The binomial series give $p_{N+1}=\sum_{j=0}^N\beta_j\alpha_{N-j}t^{N-2j}$, with $\alpha_i=\prod_{s=1}^i(s+\nu)/i!$ and $\beta_j=\prod_{s=1}^j(s-\nu)/j!$. Let $\delta=\nu-n$. For $j\ge n$ the product contains $n-\nu=-\delta$, so $\beta_j=\delta w_j$ with $w_j=-\prod_{s\le j,\,s\ne n}(s-\nu)/j!$. Thus $p_{N+1}=A_N+\delta B_N$, where

$$A_N=t^N\sum_{j<n}\beta_j\alpha_{N-j}t^{-2j},\qquad B_N=t^{-N}\sum_{i=0}^{N-n}\alpha_it^{2i}w_{N-i},$$

and a Ritz value satisfies exactly $\delta=g_N(\nu)\equiv-A_N/B_N$.

**Existence.** Take $|\delta|\le\eta<\tfrac12$, with $\eta$ so small that $t\neq0$; this needs $nk\ne Z$. Then $t^2$ lies between positive constants, the upper one $q_{\max}<1$. Below, $K$ denotes constants independent of $N$. Each $w_j$ has $n-1$ negative factors and a minus sign, hence the sign $(-1)^n$, while $\alpha_it^{2i}>0$. The sum in $B_N$ therefore has no cancellation and $|t^NB_N|\ge|w_N|$. Since $s-\nu\ge s-n-1$ for $s\ge n+2$, and the other $n$ factors exceed $\tfrac12$ in size, $|w_N|\ge K(N-n-1)!/N!\ge KN^{-n-1}$. Also $\alpha_i\le\binom{i+n+1}{n+1}\le KN^{n+1}$. Hence $|g_N|\le KN^{2n+2}q_{\max}^N\to0$. For large $N$, $\delta-g_N$ changes sign between $\pm\eta$, so a root exists, and it obeys the same bound.

**Identification.** In the span of the lowest $j$ Ritz vectors the Rayleigh quotient is at most $E_j^{(N)}$. That span contains a vector orthogonal to the lowest $j-1$ exact states, and its quotient is at least $E_j$. So $E_j^{(N)}\ge E_j$, and at most $n$ Ritz values lie below $E_{n+1}$. The existence argument for $j=1,\dots,n$ supplies one in a small interval around each $E_j$; if $jk=Z$, the Sturmian equation shows $S_j$ to be an eigenfunction and $E_j$ is itself a Ritz value for $N\ge j$. These $n$ values exhaust the count, so the root near $\nu=n$ is $E_n^{(N)}$.

**Freezing $\nu$.** The logarithmic $\nu$-derivatives of $\alpha_i$ and $w_j$ are sums of $\pm1/(s\pm\nu)$, of size $O(\ln N)$, and that of $t^{2i}$ is $O(N)$. For a sum of terms of one sign the logarithmic derivative is a weighted mean of those of the terms, so that of $B_N$ is $O(N)$. In $A_N/(t^N\alpha_N)=\sum_{j<n}\beta_jt^{-2j}\alpha_{N-j}/\alpha_N$ each ratio $\prod_{s=N-j+1}^Ns/(s+\nu)$ tends uniformly to 1 with vanishing derivative. The limit at $\nu=n$ is $(1-1/q)^{n-1}\ne0$, as computed next, so for small $\eta$ this sum has a bounded logarithmic derivative. The mean value theorem gives $\delta=g_N(n)[1+O(N\delta)]$, an exponentially small relative change.

**Expansion at $\nu=n$.** Here $t^2=q$, $\alpha_i=\binom{i+n}n$, $\beta_j=(-1)^j\binom{n-1}j$ and $w_j=(-1)^n(n-1)!\,(j-n)!/j!$. For $A_N$,

$$\alpha_{N-j}=\frac1{n!}\prod_{s=1}^n(N-j+s)=\frac{N^n}{n!}\left[1+\frac{n(n+1)/2-nj}{N}+O(N^{-2})\right].$$

With $y=1/q$ the weights $\beta_jy^j$ sum to $(1-y)^{n-1}$, and applying $y\,d/dy$ to the logarithm gives the mean of $j$ as $-(n-1)y/(1-y)=(n-1)/(1-q)$. So

$$A_N=\frac{t^NN^n}{n!}(1-1/q)^{n-1}\left[1+\frac{a_1}N+\dots\right],\qquad a_1=\frac{n(n+1)}2-\frac{n(n-1)}{1-q}.$$

For $B_N$,

$$\frac{(N-i-n)!}{(N-i)!}=\prod_{s=0}^{n-1}\frac1{N-i-s}=N^{-n}\left[1+\frac{ni+n(n-1)/2}N+\dots\right].$$

For $i\le N/2$ the remainder is at most $K(1+i)^2/N^2$, summable against $\alpha_iq^i$. For $i>N/2$ the product is at most 1, and these terms add up to a power of $N$ times $q^{N/2}$. The weights $\alpha_iq^i$ sum to $(1-q)^{-n-1}$, with mean $i$ equal to $(n+1)q/(1-q)$. So

$$B_N=\frac{(-1)^n(n-1)!}{t^NN^n(1-q)^{n+1}}\left[1+\frac{b_1}N+\dots\right],\qquad b_1=\frac{n(n-1)}2+\frac{n(n+1)q}{1-q}.$$

Since $(1-1/q)^{n-1}=(-1)^{n-1}q^{1-n}(1-q)^{n-1}$, the signs in $-A_N/B_N$ combine to $(-1)(-1)^{n-1}(-1)^n=+1$, as the variational bound requires:

$$\delta=\frac{(1-q)^{2n}q^{1-n}}{n!\,(n-1)!}N^{2n}q^N\left[1+\frac{\gamma}{N}+O(N^{-2})\right].$$

Here $\gamma=a_1-b_1=n-n[(n-1)+(n+1)q]/(1-q)$. The energy is $\Delta E_N=\tfrac{Z^2}2[n^{-2}-(n+\delta)^{-2}]=Z^2\delta/n^3+O(\delta^2)$, and $n^3\,n!\,(n-1)!=(n\,n!)^2$. Therefore

$$\Delta E_N=CN^{2n}q^N\left[1+\frac\gamma N+O(N^{-2})\right],\quad C=\frac{Z^2(1-q)^{2n}q^{1-n}}{(n\,n!)^2},\quad\gamma=\frac{n[2-n-(n+2)q]}{1-q}.$$

The same Taylor argument carried one order further gives a term $\gamma_2/N^2+O(N^{-3})$, which changes only by $O(N^{-3})$ from $N$ to $N+1$. Using $(1+1/N)^{2n}=1+2n/N+n(2n-1)/N^2+\dots$ and $\gamma/(N+1)-\gamma/N=-\gamma/N^2+\dots$,

$$\frac{\Delta E_{N+1}}{\Delta E_N}=q\left[1+\frac{2n}N+\frac{n(2n-1)-\gamma}{N^2}+O(N^{-3})\right]\to q .$$

For all large $N$ the ratio is thus above $q$: $q$ is its limit, approached with relative excess $2n/N$ at leading order. At small $N$ it can lie on either side. For hydrogen 2s with $k=3$ it is $0.563\,q$ at $N=2$ and $1.05\,q$ at $N=4$, so equality with $q$ at a given $N$ can occur only by accident, for a particular $k$. The factor $q=t^2$ measures the mismatch between the basis exponent $k$ and the true decay constant $Z/n$. The coefficients $c_m$ fall as $m^nt^m$, and $\Delta E_N$ scales as their square at $m\approx N$. As $nk\to Z$, $Cq^N\propto q^{N-n+1}\to0$, consistent with $\Delta E_N=0$ for $N\ge n$ at $nk=Z$, where the ratio is undefined. As $nk/Z\to0$ or $\infty$, $q\to1$, and the $1/N$ expansion needs $N$ large against $|\gamma|$, which diverges as $2n^2/(1-q)$. The relative error made by freezing $\nu$ falls exponentially with $N$ but can still matter when $N$ is only a few times $|\gamma|$: for hydrogen 1s with $k=50$, where $|\gamma|\approx23$, it is 52% at $N=70$, 7.6% at $N=116$ and 0.13% at $N=185$.

### (c) Hydrogen 2s with $k=1$

For $Z=1$, $n=2$: $E_2=-0.125$ Ha $=-3.40142$ eV, $t=(1-2)/(1+2)=-\tfrac13$, $q=\tfrac19$, and

$$C=\frac{(8/9)^4\cdot9}{16}=0.351166\ \text{Ha},\quad a_1=3-\tfrac94=0.75,\quad b_1=1+\tfrac34=1.75,\quad\gamma=-1 .$$

Also $A_N=t^N\left[\binom{N+2}2-9\binom{N+1}2\right]=t^N(N+1)(1-4N)$, so $c_2/c_1=-\tfrac13\cdot2\cdot(-3)=2$ and $c_3/c_1=\tfrac19\cdot3\cdot(-7)=-2.333333$, as quadrature of the exact 2s function gives.

Small bases can be done by hand. With $e=E+\tfrac12$ the diagonal is $1-1/m-e$ and the off-diagonal $e/2$. Then $D_1=-e$ and $D_2=-e(\tfrac12-e)-\tfrac14e^2=e(\tfrac34e-\tfrac12)$, while $D_3=(\tfrac23-e)D_2+\tfrac14e^3=e(-\tfrac12e^2+e-\tfrac13)$. The root $e=0$ is the exact 1s level. For $N=2$, $e=\tfrac23$ and $E=\tfrac16$ Ha, which is unbound. For $N=3$, $e=1-1/\sqrt3$ and $E=-0.07735$ Ha, so $\Delta E_3=0.125-0.07735=0.04765$ Ha.

The numerical check integrates the matrices exactly and finds the Ritz values in extended precision. In the table $\rho_N=\Delta E_{N+1}/\Delta E_N$.

| $N$ | $\Delta E_N$ (Ha) | $\rho_N$ | $\rho_N\left(\frac N{N+1}\right)^4$ |
|---|---|---|---|
| 2 | $2.917\times10^{-1}$ | 0.16337 | 0.03227 |
| 4 | $1.141\times10^{-2}$ | 0.24828 | 0.10170 |
| 6 | $6.618\times10^{-4}$ | 0.21382 | 0.11542 |
| 10 | $8.794\times10^{-7}$ | 0.16532 | 0.11291 |
| 20 | $4.362\times10^{-15}$ | 0.13548 | 0.11146 |
| 59 | $2.094\times10^{-50}$ | 0.11887 | 0.11115 |

At $N=10$ the formula gives $0.351166\times10^4\times9^{-10}\times0.9=9.064\times10^{-7}$ Ha, which is 3.1% above the computed $\Delta E_{10}=8.794\times10^{-7}$ Ha $=2.393\times10^{-5}$ eV; at $N=20$ it gives $4.390\times10^{-15}$ Ha, 0.65% above. The ratio at $N=10$ is still $1.488\,q$. Among the printed rows it rises to 0.248 at $N=4$ before falling, a small-$N$ feature outside the asymptotic law. The last column behaves as $q(1-\gamma/N^2)$ at large $N$, so it approaches $\tfrac19$ from above: $\tfrac19(1+1/59^2)=0.111143$ against the computed 0.111146. The quantity $N^2(\rho_N/q-1-4/N)$ is 7.22 at $N=59$, with predicted limit $6+1=7$. Freezing $\nu$ at $N=10$, where $\delta=7.035\times10^{-6}$, changes $\delta$ by the relative amount $-1.08\times10^{-4}$.

Pure geometric extrapolation from $\Delta E_5=2.833\times10^{-3}$ Ha gives $\Delta E_5q^{10}=8.12\times10^{-13}$ Ha. The true $\Delta E_{15}=7.96\times10^{-11}$ Ha is 98.0 times larger; the asymptotic law gives $3^4\cdot\frac{14/15}{4/5}=94.5$ for this factor. The error first drops below $10^{-10}$ Ha at $N=15$.

As a test that does not use the derivation, the program fits $\ln\Delta E_N$ to a constant, $N$, $\ln N$ and inverse powers of $N$ with free coefficients. The fit returns $q=0.11111111$, power 4.00000, $C=0.35117$ Ha and $\gamma=-1.0000$.

## Variation 1: hydrogen 1s with $k=\tfrac12$

Find the law and compare it with (c). Here $t=(1-\tfrac12)/(1+\tfrac12)=\tfrac13$ and $q=\tfrac19$ again. For $n=1$, $C=Z^2(1-q)^2=(8/9)^2=0.79012$ Ha and $\gamma=(1-3q)/(1-q)=\tfrac23\cdot\tfrac98=0.75$, so $\Delta E_N\simeq0.79012\,N^2\,9^{-N}(1+0.75/N)$ Ha. The fit returns power 2.00000, $C=0.79012$ Ha and $\gamma=0.7500$. The limiting ratio is that of the 2s case, but its leading relative excess is $2/N$ instead of $4/N$. Replacing $k$ by $Z^2/(n^2k)$ turns $t$ into $-t$ and leaves $q$, $C$ and $\gamma$ unchanged, so $k=2$ obeys the same law.

## Variation 2: $Z=2$ with $k=1$

Find the behaviour of 2s and 3s. For 2s, $nk=Z$: $S_2$ is the exact state and $E=-\tfrac12$ Ha. It is the second Ritz value for every $N\ge2$, by the following count. At $e=E+\tfrac12=0$ the matrix of $H-E$ is diagonal with entries $1-2/m$, one negative and one zero. Since $O$ is positive definite, the number of negative entries equals the number of Ritz values below $E$: in the basis of Ritz vectors the same quadratic form is diagonal with entries $E_j^{(N)}-E$, and the largest dimension of a subspace on which it is negative does not depend on the basis. The program finds $-0.5000000000$ Ha at $N=2$.

For 3s, $t=(2-3)/(2+3)=-\tfrac15$ and $q=0.04$. Then $C=4\,(0.96)^6\cdot625/18^2=6.0398$ Ha and $\gamma=3(-1-0.2)/0.96=-3.75$, and the fit returns power 6.00000 with these values. The limit is smaller than in (c), but the leading relative excess of the ratio over it is $6/N$.

## Computed values

```
Z = 1, n = 2, k = 1 1/bohr
E_2s exact = -0.125000 Ha = -3.40142 eV
t = -0.33333333, q = 0.11111111
C = 0.35116598 Ha, gamma = -1.000000
c_1 of exact 2s by quadrature = 0.20951312
c_m/c_1, m=2..5: 2.000000 -2.333333 1.629630 -0.925926
E(N=2) = 0.16666667 Ha, E(N=3) = -0.07735027 Ha
N, dE_N (Ha), dE_(N+1)/dE_N, ratio*(N/(N+1))^4, C N^4 q^N (1+gamma/N) (Ha)
N= 2 2.916667e-01 0.163371 0.032271 3.468306e-02
N= 3 4.764973e-02 0.239460 0.075767 2.601229e-02
N= 4 1.141021e-02 0.248283 0.101697 1.027646e-02
N= 5 2.832959e-03 0.233606 0.112657 2.973513e-03
N= 6 6.617952e-04 0.213821 0.115415 7.136432e-04
N= 8 2.779153e-05 0.182976 0.114231 2.923751e-05
N=10 8.794082e-07 0.165317 0.112913 9.064208e-07
N=15 7.962419e-11 0.144709 0.111784 8.058916e-11
N=20 4.362096e-15 0.135481 0.111461 4.390418e-15
N=30 6.468449e-24 0.126847 0.111255 6.486328e-24
N=40 5.921001e-33 0.122732 0.111189 5.930027e-33
N=59 2.093581e-50 0.118875 0.111146 2.095021e-50
N=10: delta = 7.03530270e-06, frozen/delta - 1 = -1.076e-04
N=20: delta = 3.48967669e-14, frozen/delta - 1 = -1.054e-12
N=40: delta = 4.73680079e-32, frozen/delta - 1 = -2.762e-30
N=60: delta = 1.99098936e-50, frozen/delta - 1 = -1.709e-48
1/N coefficients: A 0.750000, B 1.750000
ratio/q at N=10 = 1.48785
N^2(ratio/q-1-4/N) at N=59 = 7.2241, limit 7.0000
dE_5 q^10 = 8.1248e-13 Ha, true dE_15 / that = 98.00
smallest N with dE < 1e-10 Ha: 15
dE_10 = 2.3930e-05 eV
Z=1 n=2 k=1 fit: q=0.11111111 power=4.00000 C=0.35117 Ha gamma=-1.0000
   formula: q=0.11111111 power=4 C=0.35117 Ha gamma=-1.0000
Z=1 n=1 k=0.5 fit: q=0.11111111 power=2.00000 C=0.79012 Ha gamma=0.7500
   formula: q=0.11111111 power=2 C=0.79012 Ha gamma=0.7500
Z=2 n=3 k=1 fit: q=0.04000000 power=6.00000 C=6.03980 Ha gamma=-3.7500
   formula: q=0.04000000 power=6 C=6.03980 Ha gamma=-3.7500
Z=3 n=2 k=1 fit: q=0.04000000 power=4.00000 C=11.94394 Ha gamma=-0.3333
   formula: q=0.04000000 power=4 C=11.94394 Ha gamma=-0.3333
Z=2 n=2 k=1, N=2: E = -0.5000000000 Ha
```
